# Hidden planar spin symmetry of the cubic $t_{2g}$ model

## Statement

**Conventions.** A cubic lattice of $L\times L\times L$ sites has unit lattice constant, periodic boundaries and $L\ge 3$. A flavour is named after the axis along which it does not hop: $\gamma=x,y,z$ stands for $d_{yz},d_{zx},d_{xy}$. The operator $c^\dagger_{r\gamma\sigma}$ creates a hole of flavour $\gamma$ and spin $\sigma$ at site $r$, and

$$n_{r\gamma}=\sum_\sigma c^\dagger_{r\gamma\sigma}c_{r\gamma\sigma},\qquad n_r=\sum_\gamma n_{r\gamma},\qquad s^\alpha_{r\gamma}=\tfrac12\sum_{\sigma\sigma'}c^\dagger_{r\gamma\sigma}\,\sigma^\alpha_{\sigma\sigma'}\,c_{r\gamma\sigma'} .$$

Spins are in units of $\hbar$. A plane $p$ of flavour $\gamma$ is a lattice plane perpendicular to the axis $\gamma$; it has $N=L^2$ sites.

**Premises.** There is one hole per site on average, at fixed total hole number. Hopping is between nearest neighbours through ligand $p$ orbitals of $\pi$ type. Hund's coupling $J_H$ and spin-orbit coupling are zero. The Hamiltonian is

$$H_0=-t\sum_\gamma\sum_{\mu\ne\gamma}\sum_{r\sigma}\left(c^\dagger_{r+\mu,\gamma\sigma}c_{r\gamma\sigma}+\text{h.c.}\right)+\frac U2\sum_r n_r(n_r-1), \tag{1}$$

with real $t\neq0$ and $U>0$, or its second-order exchange Hamiltonian $H_{\rm ex}$ in the space with exactly one hole on each site.

**Symmetry.** For each flavour and each of its planes, the hole number and the spin

$$N_{\gamma p}=\sum_{r\in p}n_{r\gamma},\qquad \mathbf S_{\gamma p}=\sum_{r\in p}\mathbf s_{r\gamma}$$

are conserved. Spins can thus be rotated independently in $3L$ planes.

**Absence of spin order.** Add a field $h>0$, an energy, with any real pattern $|\eta_r|\le1$ that couples to spin:

$$H=H_0-h\sum_{r\gamma}\eta_r s^z_{r\gamma}\quad\text{or}\quad H=H_{\rm ex}-h\sum_{r\gamma}\eta_r s^z_{r\gamma},\qquad M=\frac1{L^3}\sum_{r\gamma}\eta_r\langle s^z_{r\gamma}\rangle .$$

For $T>0$ and $L\to\infty$,

$$|M|\le\frac12\sqrt{\frac{W}{k_BT\,G(w)}},\qquad G(w)=\frac{2}{\pi w}K\!\left(\frac4{w^2}\right),\qquad w=2+\frac{h}{2W}, \tag{2}$$

where $W=|t|$ for $H_0$ and $W=J=4t^2/U$ for $H_{\rm ex}$, and $K(m)=\int_0^{\pi/2}d\theta\,(1-m\sin^2\theta)^{-1/2}$. Since $G\to\infty$ as $h\to0$, $M$ vanishes when $h\to0$ is taken after $L\to\infty$. The patterns include the ferromagnet, $\eta_r=1$, and each collinear wave $\eta_r=\cos(\mathbf Q\cdot\mathbf r+\varphi)$.

## Proof 1: the Hamiltonian

**Hopping.** Take a bond along $z$ with a ligand at its centre. The mirrors $x\to-x$ and $y\to-y$ both leave the bond in place. The orbital $d_{xy}$ is odd under both, whereas $p_x$ is odd under the first alone, $p_y$ under the second alone, and $p_z$ under neither. So $d_{xy}$ couples to no ligand $p$ orbital. The orbital $d_{yz}$ couples to $p_y$ and $d_{zx}$ to $p_x$, and their different parities forbid mixing. The fourfold rotation about the bond makes the two amplitudes equal. The other bond directions follow by cubic symmetry, which gives the hopping in (1).

**Interaction.** For $J_H=0$, a site with $6-n$ electrons has the interaction energy

$$\frac U2(6-n)(5-n)=U\left[\frac{n(n-1)}2-5n+15\right].$$

The last two terms sum to a constant at fixed total hole number, which leaves the interaction in (1).

**Exchange.** Let every site hold one hole. A hop makes one empty and one doubly occupied site, at energy cost $U$, and at second order the next hop must undo it on the same bond. Hence $H_{\rm ex}=-PH_t^2P/U$, where $H_t$ is the hopping term and $P$ projects on $n_r=1$. On a bond $ij$ along $\mu$, let $m=(\gamma,\sigma)$ run over the four states with $\gamma\neq\mu$. One order of hops gives

$$c^\dagger_{im}c_{jm}c^\dagger_{jm'}c_{im'}=c^\dagger_{im}c_{im'}\left(\delta_{mm'}-c^\dagger_{jm'}c_{jm}\right),$$

and the other follows by exchanging $i$ and $j$. Summing both,

$$H_{ij}=\frac J2\left[X_{ij}-\frac{n_i^\mu+n_j^\mu}2\right],\qquad X_{ij}=\sum_{mm'}c^\dagger_{im}c_{im'}c^\dagger_{jm'}c_{jm},\qquad J=\frac{4t^2}U, \tag{3}$$

with $n_i^\mu=\sum_{\gamma\ne\mu}n_{i\gamma}$. The operator $X_{ij}$ swaps the states of the two holes if both can hop along $\mu$, and gives zero otherwise.

## Proof 2: the conserved planar spins

Fix $\gamma$ and $p$, and let

$$C=\sum_{r\in p}f_r s^x_{r\gamma}$$

with complex numbers $f_r$. The cases $f_r=1$ and $f_r=e^{i\mathbf k\cdot\mathbf r}$ serve for the symmetry and for the bound.

*Hubbard form.* $C$ commutes with each $n_r$, so it commutes with the interaction. It commutes with the hopping of other flavours and other planes. For a bond $ij$ in $p$ define $B_{ij}=\sum_\sigma(c^\dagger_{i\gamma\sigma}c_{j\gamma\sigma}+\text{h.c.})$. From

$$[C,\,c^\dagger_{i\gamma\sigma}c_{j\gamma\sigma}]\ \text{summed over }\sigma\;=\;\frac{f_i-f_j}2\sum_{\sigma\sigma'}c^\dagger_{i\gamma\sigma}\sigma^x_{\sigma\sigma'}c_{j\gamma\sigma'}$$

and a second commutator of the same kind,

$$[[C,-tB_{ij}],C^\dagger]=\frac t4|f_i-f_j|^2B_{ij}. \tag{4}$$

*Exchange form.* Bonds along $\gamma$ contain flavour $\gamma$ neither in $X_{ij}$ nor in $n^\mu$, so $C$ commutes with them. Bonds along $\mu\neq\gamma$ have both ends in one plane of flavour $\gamma$. There $C$ commutes with $n^\mu$, and the swap property $s_iX=Xs_j$, with $s_i=s^x_{i\gamma}$, gives

$$[C,X_{ij}]=(f_i-f_j)(s_i-s_j)X_{ij},$$
$$[[C,X_{ij}],C^\dagger]=-|f_i-f_j|^2(s_i-s_j)^2X_{ij}. \tag{5}$$

For $f_r=1$ both first commutators vanish, so $S^x_{\gamma p}$ is conserved. The same steps with $\sigma^y$, $\sigma^z$ or the unit matrix in place of $\sigma^x$ give $S^y_{\gamma p}$, $S^z_{\gamma p}$ and $N_{\gamma p}$. This proves the symmetry.

**Consequence for correlations.** Let $h=0$ and $L$ be finite. If $\gamma\ne\gamma'$, or if $r$ and $r'$ lie in different planes of the same flavour, then

$$\langle s^\alpha_{r\gamma}s^\beta_{r'\gamma'}\rangle=0 .$$

A rotation by $\pi$ of the spins of flavour $\gamma$ in the plane of $r$, about an axis perpendicular to $\alpha$, reverses the first factor and leaves the second factor and the thermal state unchanged.

## Proof 3: the Bogoliubov inequality

For a finite system with energies $E_a$, Boltzmann weights $p_a$ and $\beta=1/k_BT$, define

$$(A,B)=\sum_{E_a\ne E_b}A_{ab}^*B_{ab}\,\frac{p_b-p_a}{E_a-E_b}.$$

The weight is positive and equals $(p_a+p_b)\tanh[\beta(E_a-E_b)/2]/(E_a-E_b)$, which is at most $\beta(p_a+p_b)/2$. Therefore $(A,A)\le\frac\beta2\langle AA^\dagger+A^\dagger A\rangle$. With $B=[C^\dagger,H]$, the energy differences cancel:

$$(A,B)=\langle[C^\dagger,A^\dagger]\rangle,\qquad (B,B)=\langle[[C,H],C^\dagger]\rangle .$$

The Cauchy–Schwarz inequality $|(A,B)|^2\le(A,A)(B,B)$ then reads

$$|\langle[C,A]\rangle|^2\le\frac\beta2\,\langle AA^\dagger+A^\dagger A\rangle\,\langle[[C,H],C^\dagger]\rangle . \tag{6}$$

## Proof 4: the bound in one plane

Write $\nu=\langle N_{\gamma p}\rangle/N$ and $m=N^{-1}\sum_{r\in p}\eta_r\langle s^z_{r\gamma}\rangle$. If $\nu=0$, then $m=0$; let $\nu>0$. For a wave vector $\mathbf k$ in the plane choose

$$C=\sum_{r\in p}e^{i\mathbf k\cdot\mathbf r}s^x_{r\gamma},\qquad A=\sum_{r\in p}e^{-i\mathbf k\cdot\mathbf r}\eta_rs^y_{r\gamma}.$$

**Left side.** Since $[s^x,s^y]=is^z$ at each site, $\langle[C,A]\rangle=iNm$.

**Double commutator.** For a bond along $\mu$, $|f_i-f_j|^2=2(1-\cos k_\mu)$.

- In the Hubbard form, $\sum_\sigma(c_{i\gamma\sigma}\pm c_{j\gamma\sigma})^\dagger(c_{i\gamma\sigma}\pm c_{j\gamma\sigma})\ge0$ gives $\pm B_{ij}\le n_{i\gamma}+n_{j\gamma}$. By (4), the $N$ bonds along $\mu$ contribute at most $\frac{|t|}2(1-\cos k_\mu)\cdot2N\nu=N\nu|t|(1-\cos k_\mu)$.
- In the exchange form, $-(s_i-s_j)^2X_{ij}\le\frac12(n_{i\gamma}+n_{j\gamma})$. To see this, note that $(s_i-s_j)^2$ commutes with $X_{ij}$. If both holes have flavour $\gamma$, the left side is at most 1 and the right side is 1. If one has it, they are at most $\frac14$ and equal to $\frac12$. If none has it, both vanish. By (3) and (5), the bonds along $\mu$ contribute at most $\frac J2\cdot2(1-\cos k_\mu)\cdot N\nu=N\nu J(1-\cos k_\mu)$.
- The field term follows from $[[s^x,s^z],s^x]=-s^z$. It contributes $hNm\le hN\nu/2$, because $|\eta_r|\le1$ and $\pm s^z_{r\gamma}\le n_{r\gamma}/2$.

With $\varepsilon_{\mathbf k}=\sum_{\mu\ne\gamma}(1-\cos k_\mu)$, both forms give

$$\langle[[C,H],C^\dagger]\rangle\le N\nu\left(W\varepsilon_{\mathbf k}+\frac h2\right). \tag{7}$$

**Sum rule.** Let $Q_{\mathbf k}=\frac12\langle AA^\dagger+A^\dagger A\rangle$. The sum over the $N$ allowed wave vectors removes all pairs of different sites. Since $(s^y_{r\gamma})^2\le n_{r\gamma}/4$,

$$\sum_{\mathbf k}Q_{\mathbf k}=N\sum_{r\in p}\eta_r^2\langle(s^y_{r\gamma})^2\rangle\le\frac{N^2\nu}4 .$$

**Result for the plane.** Inequalities (6) and (7) give $Q_{\mathbf k}\ge Nm^2k_BT/[\nu(W\varepsilon_{\mathbf k}+h/2)]$. Summing over $\mathbf k$ and using the sum rule,

$$|m|\le\frac\nu2\,(k_BT\,g_L)^{-1/2},\qquad g_L=\frac1N\sum_{\mathbf k}\frac1{W\varepsilon_{\mathbf k}+h/2}. \tag{8}$$

## Proof 5: the whole lattice and zero field

$M$ is the sum over flavours of the average of $m$ over the $L$ planes of each flavour. The same sum of $\nu$ is the number of holes per site, which is 1. Hence (8) gives $|M|\le\frac12(k_BT\,g_L)^{-1/2}$.

For $h>0$ the summand in $g_L$ is continuous, so as $L\to\infty$ the sum becomes an integral and $g_L\to G(w)/W$ with

$$G(w)=\int_{-\pi}^{\pi}\!\int_{-\pi}^{\pi}\frac{dk_1\,dk_2}{(2\pi)^2}\,\frac1{w-\cos k_1-\cos k_2}.$$

Put $k_1=u+v$ and $k_2=u-v$, so that $\cos k_1+\cos k_2=2\cos u\cos v$. This map covers the torus of $(k_1,k_2)$ uniformly, twice, so averages over $(k_1,k_2)$ equal averages over $(u,v)$. The average over $v$ is elementary:

$$G(w)=\frac2\pi\int_0^{\pi/2}\frac{du}{\sqrt{w^2-4\cos^2u}}=\frac2{\pi w}K\!\left(\frac4{w^2}\right).$$

This proves (2). For the limit $h\to0$, write $w^2-4\cos^2u=w^2-4+4\sin^2u\le w^2-4+4u^2$. Then

$$G(w)\ge\frac1\pi\,\operatorname{arsinh}\frac{\pi}{\sqrt{w^2-4}}, \tag{9}$$

which diverges as $w\to2$. Therefore $M\to0$ at every $T>0$. $\blacksquare$

## Where the premises enter

A Hund term proportional to $\mathbf s_{r\gamma}\cdot\mathbf s_{r\gamma'}$ with $\gamma\neq\gamma'$ obeys

$$[s^x_{r\gamma},\,\mathbf s_{r\gamma}\cdot\mathbf s_{r\gamma'}]=i\left(s^z_{r\gamma}s^y_{r\gamma'}-s^y_{r\gamma}s^z_{r\gamma'}\right)\ne0 .$$

It conserves $\mathbf s_{r\gamma}+\mathbf s_{r\gamma'}$ but not the separate planar spins. Spin-orbit coupling contains terms $c^\dagger_{r\gamma\sigma}c_{r\gamma'\sigma'}$ with $\gamma\neq\gamma'$, which change $N_{\gamma p}$ by one. In either case the proof above does not apply.

The proof concerns the spin vector. The operators $n_{r\gamma}$, and $\mathbf s_{r\gamma}\cdot\mathbf s_{r'\gamma}$ for two sites of one plane of flavour $\gamma$, commute with every $\mathbf S_{\gamma p}$, so this argument sets no limit on order in them.

## Numerical illustration: a low-spin $d^5$ perovskite lattice

Take a model perovskite lattice of low-spin $d^5$ ions, each with one $t_{2g}$ hole, with spin-orbit coupling switched off and $J_H=0$. The assumed parameters are $|t|=$ 0.1 eV and $U=$ 3 eV. The exchange form then has

$$W=J=\frac{4t^2}U,$$

which is 13.3 meV. At $T=$ 100 K the thermal energy $k_BT$ is 8.62 meV, below $J$. Equation (2) gives these upper bounds for the spin per site, whose saturation value is $\frac12$:

| $h$ (meV) | $G(w)$ | upper bound on $\lvert M\rvert$ |
|---|---|---|
| 0.001 | 2.06 | 0.433 |
| 10⁻⁶ | 3.16 | 0.350 |
| 10⁻⁹ | 4.26 | 0.301 |

For the first row, $w-2=h/(2J)$ is 3.75 × 10⁻⁵, and the bound is $\frac12\sqrt{J/(k_BT\,G)}$ with $J/(k_BT)=$ 1.55. All three bounds lie below saturation and fall as the field is reduced. By (9) they continue to zero with $h$, so this model lattice has no spontaneous collinear spin order at 100 K, although $k_BT$ is smaller than $J$.